Dear colleague,

With kinetic and exchange energy alone, the uniform electron gas becomes ferromagnetic when its density is lowered. This is Bloch ferromagnetism. The polarisation jumps from zero to its full value at a density where the spin susceptibility is still finite, so the transition is of first order, and you would misplace it if you looked for it at the divergence of the susceptibility.

## Premises

I use Hartree atomic units: $\hbar$ and the electron mass are 1, and two electrons a distance $s$ apart have the Coulomb energy $1/s$. Lengths are then in Bohr radii and energies in hartrees, unless another unit is named. The susceptibility is the dimensionless SI volume susceptibility. The results hold under four premises.

1. There are $N$ nonrelativistic electrons at zero temperature in a volume $V$ with periodic boundary conditions, neutralised by a rigid, uniform positive background. The limit $N,V\to\infty$ is taken at fixed $n=N/V$, and the background sets this density from outside.
2. The spins are collinear, and the Kohn–Sham potential of each spin is constant in space. The competing states are therefore uniform, and "ground state" and "stable" refer to this family throughout.
3. The correlation energy is set to zero. This defines the exchange-only gas.
4. An applied field $B$ couples to the spins and not to the orbital motion. Each electron carries one Bohr magneton $\mu_B$, the label $\uparrow$ means a moment along the field, and the magnetic field produced by the electrons is omitted.

I describe the density by the Wigner–Seitz radius $r_s$, or by the Fermi wave number $k_F$ of the unpolarised gas, and the two spin densities by the polarisation $\zeta$:

$$
n=\frac{3}{4\pi r_s^3},\qquad k_F=(3\pi^2n)^{1/3}=\frac{(9\pi/4)^{1/3}}{r_s},\qquad n_{\uparrow,\downarrow}=\frac n2(1\pm\zeta). \tag{1}
$$

In spin density functional theory the ground state minimises a functional of $n_\uparrow$ and $n_\downarrow$. With premises 3 and 4, and with $h=\mu_BB$, that functional is

$$
E=T_s[n_\uparrow,n_\downarrow]+E_{\rm es}[n]+E_x[n_\uparrow,n_\downarrow]-h\int(n_\uparrow-n_\downarrow)\,d^3r . \tag{2}
$$

Here $T_s$ is the least kinetic energy that noninteracting electrons can have with the given spin densities, and $E_x$ is the exchange energy of their Slater determinant. The term $E_{\rm es}$ collects the Hartree energy, the attraction to the background and the self-energy of the background. Together these are the classical Coulomb energy of the net charge density. The net charge density vanishes at every point by premises 1 and 2, so $E_{\rm es}=0$ for every $\zeta$.

## The kinetic energy

In a constant potential the Kohn–Sham orbitals are plane waves $e^{i\mathbf k\cdot\mathbf r}/\sqrt V$ with kinetic energy $k^2/2$. The boundary conditions allow $V\,d^3k/(2\pi)^3$ orbitals of each spin in the element $d^3k$. The kinetic energy is least when the electrons of spin $\sigma$ fill a sphere about $\mathbf k=0$, whose radius $k_\sigma$ follows from counting them:

$$
n_\sigma=\int_0^{k_\sigma}\frac{4\pi k^2\,dk}{(2\pi)^3}=\frac{k_\sigma^3}{6\pi^2},\qquad k_{\uparrow,\downarrow}=k_F(1\pm\zeta)^{1/3}. \tag{3}
$$

The same integral, weighted with $k^2/2$, gives the kinetic energy per volume:

$$
\frac{T_s}{V}=\sum_\sigma\frac{k_\sigma^5}{20\pi^2}=\frac{3}{10}\sum_\sigma n_\sigma k_\sigma^2 . \tag{4}
$$

Inserting (1) and (3) and dividing by $n$, I obtain the kinetic energy per electron,

$$
t(\zeta)=\frac{3}{10}k_F^2\,f_{5/3}(\zeta),\qquad f_p(\zeta)=\frac{(1+\zeta)^p+(1-\zeta)^p}{2}. \tag{5}
$$

## The exchange energy

For a Slater determinant, the density of pairs at $\mathbf r$ and $\mathbf r'$ is $n(\mathbf r)n(\mathbf r')-\sum_\sigma|\gamma_\sigma(\mathbf r,\mathbf r')|^2$. The density matrix $\gamma_\sigma$ is the sum of $\varphi(\mathbf r)\varphi^*(\mathbf r')$ over the occupied orbitals $\varphi$ of spin $\sigma$. The first term of the pair density gives the Hartree energy, which is already counted in $E_{\rm es}$. The second gives

$$
E_x=-\frac12\sum_\sigma\iint\frac{|\gamma_\sigma(\mathbf r,\mathbf r')|^2}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' . \tag{6}
$$

For a filled sphere of plane waves, $\gamma_\sigma$ depends on the distance $s=|\mathbf r-\mathbf r'|$. The average of $e^{i\mathbf k\cdot(\mathbf r-\mathbf r')}$ over the directions of $\mathbf k$ is $\sin(ks)/(ks)$, and one integration by parts does the radial integral:

$$
\gamma_\sigma(s)=\frac{1}{2\pi^2s}\int_0^{k_\sigma}k\sin(ks)\,dk=3n_\sigma\frac{j_1(x)}{x},\qquad x=k_\sigma s. \tag{7}
$$

The spherical Bessel functions that I use are $j_0=\sin x/x$ and $j_1=(\sin x-x\cos x)/x^2$. In (6), one of the two integrations gives the volume, and the other runs over shells $4\pi s^2\,ds$. Changing from $s$ to $x$ leaves

$$
\frac{E_x}{V}=-\sum_\sigma\frac{18\pi n_\sigma^2}{k_\sigma^2}\int_0^\infty\frac{j_1(x)^2}{x}\,dx . \tag{8}
$$

Differentiating the two Bessel functions gives $j_0'=-j_1$ and $j_1'=j_0-2j_1/x$. The cross terms therefore cancel in the derivative of the sum of their squares:

$$
\frac{d}{dx}\left(j_0^2+j_1^2\right)=-\frac{4j_1^2}{x}.
$$

That sum is 1 at $x=0$ and tends to 0 at infinity, so the integral in (8) equals $1/4$. Replacing one factor $n_\sigma$ by $k_\sigma^3/6\pi^2$ then gives the exchange energy per volume, and (1) and (3) give its value per electron:

$$
\frac{E_x}{V}=-\frac{3}{4\pi}\sum_\sigma n_\sigma k_\sigma,\qquad \varepsilon_x(\zeta)=-\frac{3k_F}{4\pi}\,f_{4/3}(\zeta). \tag{9}
$$

## Where the polarised gas falls below the unpolarised one

The sum of (5) and (9) is the energy per electron in zero field,

$$
\varepsilon(\zeta)=\frac{3}{10}k_F^2\left[f_{5/3}(\zeta)-\frac52\,\lambda\,f_{4/3}(\zeta)\right],\qquad \lambda=\frac{1}{\pi k_F}=\frac{r_s}{\pi(9\pi/4)^{1/3}}. \tag{10}
$$

The shape of this curve depends on the density through the single parameter $\lambda$, which grows in proportion to $r_s$. The energy is even in $\zeta$, so it suffices to consider $0\le\zeta\le1$.

For $p>1$ the derivative $f_p'=\tfrac p2[(1+\zeta)^{p-1}-(1-\zeta)^{p-1}]$ is positive when $\zeta>0$, and $f_p$ rises from $f_p(0)=1$ to $f_p(1)=2^{p-1}$. Polarising the gas thus costs kinetic energy and gains exchange energy. The cost scales as $r_s^{-2}$ and the gain as $r_s^{-1}$, so the gain prevails at large $r_s$. Between the two ends of the interval the difference is

$$
\Delta\varepsilon=\varepsilon(1)-\varepsilon(0)=\frac{3}{10}k_F^2\left[(2^{2/3}-1)-\frac52\lambda\,(2^{1/3}-1)\right].
$$

Because $2^{2/3}-1=(2^{1/3}-1)(2^{1/3}+1)$, this can be written as

$$
\Delta\varepsilon=\Delta t\left(1-\frac{\lambda}{\lambda_c}\right),\qquad \Delta t=\frac{3}{10}k_F^2\,(2^{2/3}-1),\qquad \lambda_c=\frac25\,(2^{1/3}+1). \tag{11}
$$

The kinetic cost $\Delta t$ is positive. The fully polarised gas therefore lies below the unpolarised one when $\lambda$ exceeds $\lambda_c$ = 0.904, that is, when $r_s$ exceeds

$$
r_c=\frac{2\pi}{5}\,(2^{1/3}+1)\left(\frac{9\pi}{4}\right)^{1/3}. \tag{12}
$$

Its value is $r_c$ = 5.45.

## Where the susceptibility diverges

The response to a weak field is set by the curvature of $\varepsilon$ at $\zeta=0$. In the binomial series for $f_p$ the odd powers cancel, leaving

$$
f_{5/3}=1+\frac59\zeta^2+\frac{5}{243}\zeta^4+O(\zeta^6),\qquad f_{4/3}=1+\frac29\zeta^2+\frac{5}{243}\zeta^4+O(\zeta^6).
$$

Substitution in (10) gives

$$
\varepsilon(\zeta)-\varepsilon(0)=k_F^2\left[\frac{1-\lambda}{6}\,\zeta^2+\frac{2-5\lambda}{324}\,\zeta^4+O(\zeta^6)\right]. \tag{13}
$$

By (2), the energy per electron in a field is $\varepsilon(\zeta)-h\zeta$, which is stationary where $\varepsilon'(\zeta)=h$. For $\lambda<1$ the curvature at the origin is positive, and the minimum there shifts, to first order in $h$, to

$$
\zeta=\frac{3h}{k_F^2(1-\lambda)}=\frac{3\mu_BB}{2E_F(1-\lambda)},\qquad E_F=\frac{k_F^2}{2}. \tag{14}
$$

The second form is a ratio of two energies, so you can evaluate it in SI units. The magnetisation is $M=n\mu_B\zeta$, and I define $\chi=\mu_0\,dM/dB$ at $B=0$, with $\mu_0$ the vacuum permeability. Dropping the exchange term from (10) amounts to putting $\lambda=0$ at fixed $k_F$, which gives the Pauli susceptibility of free electrons. Hence

$$
\chi_{\rm Pauli}=\frac{3\mu_0n\mu_B^2}{2E_F},\qquad \frac{\chi}{\chi_{\rm Pauli}}=\frac{1}{1-\lambda}=\frac{1}{1-1/(\pi k_F)}. \tag{15}
$$

The susceptibility of the unpolarised gas diverges at $\lambda=1$, where $r_s$ equals

$$
r_d=\pi\left(\frac{9\pi}{4}\right)^{1/3}. \tag{16}
$$

Its value is $r_d$ = 6.03, and in terms of it $\lambda=r_s/r_d$.

The Kohn–Sham potentials show you where the denominator in (15) comes from. Since $n_\sigma k_\sigma$ is proportional to $n_\sigma^{4/3}$, differentiating $E_x/V$ in (9) with respect to $n_\sigma$ gives the exchange potential $v_{x\sigma}=-k_\sigma/\pi$. In equilibrium, with both spins present, their highest occupied levels coincide:

$$
\frac{k_\uparrow^2}{2}-\frac{k_\uparrow}{\pi}-h=\frac{k_\downarrow^2}{2}-\frac{k_\downarrow}{\pi}+h . \tag{17}
$$

The electrons thus respond as free electrons would to the field $h+(k_\uparrow-k_\downarrow)/2\pi$. To first order in $\zeta$, equation (3) gives $k_\uparrow-k_\downarrow=2k_F\zeta/3$ and $k_\uparrow^2-k_\downarrow^2=4k_F^2\zeta/3$, and (17) becomes

$$
\frac{k_F^2}{3}\,\zeta=h+\lambda\,\frac{k_F^2}{3}\,\zeta .
$$

This is (14) again. Exchange supplies the fraction $\lambda$ of the field needed to sustain a small polarisation, and at $\lambda=1$ it supplies all of it.

## Why the transition is of first order

The crossing comes before the divergence. By (11), the inequality $\lambda_c<1$ is equivalent to $2^{1/3}<3/2$, which holds because $2<27/8$. To identify the ground state I must also compare the two ends with every partial polarisation, and the sign of the slope of $\varepsilon$ settles that comparison.

Put $a=(1+\zeta)^{1/3}$ and $b=(1-\zeta)^{1/3}$. Differentiating (10) and factorising the difference of squares gives

$$
\varepsilon'(\zeta)=\frac{k_F^2}{4}\left[a^2-b^2-2\lambda(a-b)\right]=\frac{k_F^2}{2}\,(a-b)\,\bigl[g(\zeta)-\lambda\bigr],\qquad g=\frac{a+b}{2}. \tag{18}
$$

For $0<\zeta<1$ we have $a>b>0$, so the slope has the sign of $g-\lambda$. The same inequality makes $g'=(a^{-2}-b^{-2})/6$ negative. The function $g$ therefore falls strictly from $g(0)=1$ to $g(1)=2^{-2/3}$. I call the latter value $\lambda_p$; the corresponding radius is $r_p=2^{-2/3}r_d$, or $r_p$ = 3.80. There are three cases.

- If $\lambda\le\lambda_p$, the slope is positive throughout the open interval, and $\zeta=0$ is the only minimum.
- If $\lambda_p<\lambda<1$, the slope changes sign once, from positive to negative. Both ends are local minima, and one maximum separates them.
- If $\lambda\ge1$, the slope is negative throughout the open interval, and $\zeta=1$ is the only minimum.

None of the three cases has a minimum at partial polarisation. In zero field the ground state is thus one of the two ends, and (11) decides which. The crossing belongs to the second case, because $\lambda_c>4/5$ and $(4/5)^3>1/4=\lambda_p^3$. Calling a local minimum metastable when it lies above the ground state, I can list the states as follows.

| Range of $r_s$ | Unpolarised gas | Fully polarised gas |
|---|---|---|
| $r_s\le r_p$ | ground state | unstable |
| $r_p<r_s<r_c$ | ground state | metastable |
| $r_c<r_s<r_d$ | metastable | ground state |
| $r_s\ge r_d$ | unstable | ground state |

At $r_c$ the polarisation of the ground state jumps from 0 to 1, and its energy has a kink. To find the kink, use the scalings $t\propto r_s^{-2}$ and $\varepsilon_x\propto r_s^{-1}$, which give $r_s\,\partial\varepsilon/\partial r_s=-2t-\varepsilon_x$ at fixed $\zeta$. At the crossing, the change in exchange energy between the two states is $-\Delta t$, so

$$
r_s\,\frac{d\,\Delta\varepsilon}{dr_s}\bigg|_{r_c}=-2\Delta t+\Delta t=-\Delta t . \tag{19}
$$

There $\Delta t$ is 0.595 eV per electron. The ground-state energy is continuous while its first derivative with respect to $r_s$ is not, and this is the definition of a first-order transition.

The maximum between the two minima can be located in closed form. It lies where $a+b=2\lambda$, while $a^3+b^3=2$ by the definition of $a$ and $b$. The identity $(a+b)^3=a^3+b^3+3ab(a+b)$ then gives $ab=(4\lambda^3-1)/3\lambda$. Since $(ab)^3=1-\zeta^2$, the maximum is at

$$
\zeta_m=\left[1-\left(\frac{4\lambda^3-1}{3\lambda}\right)^3\right]^{1/2}. \tag{20}
$$

At the crossing $\zeta_m$ = 0.791, and (10) puts the barrier at 19.8 meV per electron above the two degenerate minima. As $\lambda$ approaches 1, the maximum moves to $\zeta=0$ and merges with the unpolarised minimum. At that point the quadratic term of (13) vanishes and the quartic term is $-k_F^2\zeta^4/108$, so the origin has become a maximum. The divergence of $\chi$ therefore marks the end of the metastability of the unpolarised gas.

If you follow the ground state from high density, the enhancement (15) rises no further than $1/(1-\lambda_c)$ = 10.4 before the jump. The inverse enhancement is the straight line $1-r_s/r_d$. Extrapolating it to zero gives you $r_d$, which exceeds the transition radius $r_c$ by 10.6 percent.

## The gas at the density of aluminium

I represent the valence electrons of aluminium by the gas of premises 1 to 4 at the given radius $r_s$ = 2.07; the numbers below are those of this model. Equation (1) gives a density of 1.82 × 10²³ cm⁻³ and $k_F$ = 0.927 inverse Bohr radii. The Fermi energy is $E_F$ = 11.7 eV, and $\lambda$ = 0.343. Equations (5) and (9) give these energies per electron, each rounded separately.

| Energy in eV | $\zeta=0$ | $\zeta=1$ | Change on polarising |
|---|---|---|---|
| Kinetic | 7.017 | 11.139 | 4.122 |
| Exchange | -6.023 | -7.588 | -1.565 |
| Sum | 0.994 | 3.551 | 2.556 |

Exchange repays the fraction $\lambda/\lambda_c$ = 0.380 of the kinetic cost of full polarisation, so the ground state is unpolarised. Since $r_s$ is also smaller than $r_p$, the energy rises over the whole interval, and the fully polarised gas is not even metastable.

Equation (15) gives $\chi_{\rm Pauli}$ = 1.57 × 10⁻⁵ and an exchange enhancement of 1.52, hence $\chi$ = 2.39 × 10⁻⁵. If you apply a field of 10 T, equation (14) gives a polarisation of 1.13 × 10⁻⁴. To reach the Bloch transition you would have to lower the density by the factor $(r_c/r_s)^3$ = 18.3, whereas the susceptibility of the unpolarised state would diverge after a dilution by the larger factor $(r_d/r_s)^3$ = 24.7.